# Manning's vacancy-wind factor for interdiffusion in a random binary alloy

Atoms A and B, with site fractions $c_A+c_B=1$, occupy an fcc lattice at random. A vacancy exchanges with a neighbouring A atom at rate $w_A$ and with a neighbouring B atom at rate $w_B$, whatever the other neighbours are. The vacancy fraction $c_v$ is small and stays at local equilibrium. Each site has $Z=12$ neighbours at distance $a$, and $n$ is the number of sites per volume, taken as constant.

The tracer diffusivities $D_A$ and $D_B$ describe tagged atoms in an alloy of uniform composition. In the pure lattice a tagged atom has the correlation factor $f_0<1$: its diffusivity is $f_0$ times that of a walk with independent jumps. Darken's equation builds the interdiffusion coefficient $\tilde D$ from $D_A$ and $D_B$ as if the two species moved independently. They share the same vacancies, however, and the problem is to find what this changes.

## (a) From atomic fluxes to interdiffusion

**Question.** In the frame of the lattice the fluxes are $J_i=\sum_j L_{ij}X_j$, with $X_i=-\nabla\mu_i$ and $L_{AB}=L_{BA}$. Express $\tilde D$ through the $L_{ij}$.

**Solution.** Vacancies at equilibrium have zero chemical potential, so they contribute no force. Define the thermodynamic factor $\Phi$ by $\nabla\mu_A=kT\Phi\,\nabla c_A/c_A$. The Gibbs–Duhem relation $c_A\nabla\mu_A+c_B\nabla\mu_B=0$ then fixes the other gradient, and

$$X_A=-kT\Phi\frac{\nabla c_A}{c_A},\qquad X_B=+kT\Phi\frac{\nabla c_A}{c_B}.$$

In a frame where no net volume flows, the lattice moves with a velocity $v$ and the fluxes are $J_i'=J_i+nc_iv$. The condition $J_A'+J_B'=0$ gives $v=-(J_A+J_B)/n$, hence

$$J_A'=J_A-c_A(J_A+J_B)=c_BJ_A-c_AJ_B .$$

Inserting the fluxes and forces,

$$J_A'=-kT\Phi\nabla c_A\left[\frac{c_B}{c_A}L_{AA}-L_{AB}-L_{BA}+\frac{c_A}{c_B}L_{BB}\right].$$

Since $\tilde D$ is defined by $J_A'=-n\tilde D\nabla c_A$,

$$\tilde D=\frac{kT\Phi}{n}\left[\frac{c_B}{c_A}L_{AA}-2L_{AB}+\frac{c_A}{c_B}L_{BB}\right].\tag{1}$$

With independent species, $L_{AB}=0$ and $L_{ii}=nc_iD_i/kT$. Equation (1) then becomes Darken's $\tilde D=\Phi(c_BD_A+c_AD_B)$.

For strictly random mixing $\Phi=1$. Keeping another value of $\Phi$ while the jumps are treated as random is an extension to weakly interacting alloys.

## (b) The vacancy wind

**Question.** Forces on many atoms set up a vacancy current, which in turn pushes every atom. Assume that this push acts on both species like one common extra force $\xi$. What form must $L_{ij}$ take?

**Solution.** Consider first a force $F$ on a single tagged atom. If $F=-\nabla U$ for some potential $U$, the equilibrium density is $\rho\propto e^{-U/kT}$, and drift balances diffusion: $\rho v=D\nabla\rho=\rho DF/kT$. The drift velocity is therefore $v=DF/kT$.

Now let forces $F_A$ and $F_B$ act on all atoms of each species. By the assumption,

$$v_i=\frac{D_i}{kT}(F_i+\xi),\qquad \xi=\alpha_AF_A+\alpha_BF_B,$$

where $\xi$ is linear in the forces to leading order. From $J_i=nc_iv_i$,

$$L_{ij}=\frac{nc_iD_i}{kT}(\delta_{ij}+\alpha_j).$$

The symmetry $L_{AB}=L_{BA}$ requires $c_AD_A\alpha_B=c_BD_B\alpha_A$, so $\alpha_j$ is proportional to $c_jD_j$. Write $\alpha_j=Kc_jD_j/\bar D$ with $\bar D=c_AD_A+c_BD_B$. Then

$$L_{ij}=\frac{nc_iD_i}{kT}\left(\delta_{ij}+K\frac{c_jD_j}{\bar D}\right).\tag{2}$$

One number, $K$, is still unknown. It may depend on composition and on the rates.

## (c) The strength of the wind

**Question.** Find $K$ in the cases where it can be calculated without approximation: a dilute solute, and equal jump rates.

**Solution.** Two ingredients are needed.

*A sum rule.* Take one vacancy, and let $\mathbf d$ run over the vectors to its neighbours. The atom at $\mathbf d$ jumps by $-\mathbf d$. A force changes its rate to $w_i(1-\mathbf F_i\cdot\mathbf d/2kT)$ at first order. If that site holds species $i$ with probability $p_i(\mathbf d)$, the summed displacement of species $i$ per unit time is

$$\mathbf V_i=-w_i\sum_{\mathbf d}\mathbf d\,p_i(\mathbf d)\left(1-\frac{\mathbf F_i\cdot\mathbf d}{2kT}\right).$$

Divide by $w_i$ and add the species. Every neighbour site is occupied, so $\sum_ip_i(\mathbf d)=1$, and the first term becomes $-\sum\mathbf d=0$. In the second term the equilibrium value $p_i=c_i$ suffices at first order. With $\sum_{\mathbf d} d_\alpha d_\beta=\tfrac13Za^2\delta_{\alpha\beta}$,

$$\sum_i\frac{\mathbf V_i}{w_i}=\frac{Za^2}{6kT}\sum_jc_j\mathbf F_j .$$

Writing $\mathbf V_i=\sum_j\Lambda_{ij}\mathbf F_j/kT$, so that $L_{ij}=nc_v\Lambda_{ij}/kT$,

$$\sum_i\frac{\Lambda_{ij}}{w_i}=\frac{Za^2}{6}c_j.\tag{3}$$

*The return of the vacancy.* Let B be a single solute atom in A, with the vacancy next to it at $\mathbf e$. By symmetry the mean next jump of B is $g\mathbf e$, where a vacancy that never comes back counts as zero. The vacancy either exchanges with B, at rate $w_B$, or makes one of $Z-1$ host jumps, each at rate $w_A$. After a host jump it may reach the neighbour shell of B again, at some $\mathbf e'$. Let $r$ be the mean of $\mathbf e\cdot\mathbf e'/a^2$, with zero for no return. Then

$$g=\frac{w_B+(Z-1)w_A\,r\,g}{w_B+(Z-1)w_A}.$$

Multiplying out and collecting $g$,

$$g=\frac{w_B}{w_B+H},\qquad H=(Z-1)(1-r)w_A .$$

Between exchanges with B the vacancy makes host jumps alone, so $r$ is pure geometry and $H$ does not contain $w_B$.

Just after B has jumped, the vacancy is directly behind it. The mean cosine between successive jumps is thus $-g$, and between jumps $k$ apart it is $(-g)^k$. The correlation factor of B is

$$f_B=1+2\sum_{k\ge1}(-g)^k=\frac{1-g}{1+g}=\frac{H}{2w_B+H}.$$

Dilute solute atoms respond independently, so $\Lambda_{BB}=\tfrac16Za^2c_Bw_Bf_B$. Equation (3) with $j=B$ gives $\Lambda_{AB}=\tfrac16Za^2c_Bw_A(1-f_B)$. Therefore

$$\frac{L_{AB}}{L_{BB}}=\frac{w_A}{w_B}\,\frac{1-f_B}{f_B}=\frac{2w_A}{H}.$$

This ratio does not depend on $w_B$, so it can be evaluated at $w_B=w_A$. There B is merely a tagged host atom, $f_B=f_0$, and the ratio is $(1-f_0)/f_0$. In equation (2) the same ratio tends to $K$ as $c_B\to0$. Exchanging the names of the species covers the other dilute end.

For equal rates at any composition, $D_j=\tfrac16c_vwZa^2f_0$. Equation (2) gives $\sum_iL_{ij}=(1+K)nc_jD_j/kT$, and (3) then requires $(1+K)f_0=1$. All three cases agree:

$$K=\frac{1-f_0}{f_0}.\tag{4}$$

A direct solution of the linear-response equations for one B atom and one vacancy, in a periodic box of 864 sites, tests this result. The ratio $L_{AB}/L_{BB}$ is 0.27770 both for $w_B/w_A=0.1$ and for $w_B/w_A=20$, while $f_B$ falls from 0.973 to 0.153. Extrapolated to an infinite lattice, $f_0=0.7815$ and $K=0.2797$.

## (d) The corrected Darken equation

**Question.** Use (4) at all compositions and rates. Find the factor $S$ that multiplies Darken's expression, its value for equal tracer diffusivities, its range, and the effect of the wind on the Kirkendall drift.

**Solution.** Holding $K$ constant between the known cases is the second assumption, a mean-field one. Put (2) into (1) term by term:

$$\frac{kT}{n}\frac{c_B}{c_A}L_{AA}=c_BD_A+\frac{K}{\bar D}c_Ac_BD_A^2,$$

$$-\frac{2kT}{n}L_{AB}=-\frac{2K}{\bar D}c_Ac_BD_AD_B,$$

$$\frac{kT}{n}\frac{c_A}{c_B}L_{BB}=c_AD_B+\frac{K}{\bar D}c_Ac_BD_B^2 .$$

The terms with $K$ form a perfect square. Hence $\tilde D=\Phi(c_BD_A+c_AD_B)\,S$ with

$$\boxed{S=1+\frac{1-f_0}{f_0}\,\frac{c_Ac_B(D_A-D_B)^2}{(c_AD_A+c_BD_B)(c_BD_A+c_AD_B)}}\tag{5}$$

This is Manning's factor.

*Equal tracer diffusivities.* For $D_A=D_B$ the numerator vanishes and $S=1$. The wind has not vanished, since $L_{AB}$ is still positive. In interdiffusion, however, the forces on A and B are opposite and satisfy $c_AX_A+c_BX_B=0$. With equal mobilities their contributions to $\xi\propto c_AD_AX_A+c_BD_BX_B$ cancel. Near equality the correction is of second order in $D_A-D_B$.

*Range.* Expand the denominator of (5):

$$(c_AD_A+c_BD_B)(c_BD_A+c_AD_B)=c_Ac_B(D_A^2+D_B^2)+(c_A^2+c_B^2)D_AD_B .$$

Subtracting $c_Ac_B(D_A-D_B)^2$ leaves $(c_A+c_B)^2D_AD_B=D_AD_B$. The fraction in (5) therefore lies between 0 and 1, and the formula obeys

$$1\le S\le\frac1{f_0}=1.28 .$$

At fixed composition the formula approaches the upper end when $D_B/D_A\to0$; part (e) shows that this limit cannot always be reached. At a fixed ratio $D_B/D_A$, on the other hand, $S\to1$ as either species becomes dilute. These bounds belong to the formula and should not be read as limits on $S$ in the alloy itself.

*Kirkendall drift.* With $\sum_iL_{ij}=(1+K)nc_jD_j/kT$ and $1+K=1/f_0$, the lattice velocity from part (a) is

$$v=-\frac{J_A+J_B}{n}=\frac{\Phi}{f_0}(D_A-D_B)\nabla c_A .$$

Inert markers drift towards the side rich in the faster species. Within this closure their velocity is raised by 28%, more than $\tilde D$ can be.

## (e) Tracer factors and jump rates

**Question.** Define $f_i$ by $D_i=\tfrac16c_vw_iZa^2f_i$. What do (2), (3) and (4) together say about $f_i$?

**Solution.** Equation (2) gives $\Lambda_{ij}=c_iD_i(\delta_{ij}+Kc_jD_j/\bar D)/c_v$. Put this into (3), use $D_i/(c_vw_i)=\tfrac16Za^2f_i$, and divide by $\tfrac16Za^2c_j$:

$$f_j+K\frac{D_j}{\bar D}F=1,\qquad F=\sum_ic_if_i .$$

Multiplying by $c_j$ and summing gives $F(1+K)=1$, so $F=f_0$. Since $Kf_0=1-f_0$,

$$f_j=1-(1-f_0)\frac{D_j}{\bar D}.\tag{6}$$

The faster species has the smaller correlation factor, because a vacancy that has just exchanged with a fast atom is more likely to exchange with it again than it would be with a slow one. The ratio of tracer diffusivities is therefore smaller than the ratio of jump rates. Together with the definition of $f_i$, (6) also fixes all $f_i$ and $\Lambda_{ij}$ from the jump rates, without tracer data.

Since $f_A$ cannot be negative, (6) requires $c_A+c_BD_B/D_A\ge1-f_0$. For $c_A<1-f_0\approx0.22$ the ratio $D_B/D_A$ therefore stays above a positive limit however slowly B jumps, and the $S$ of formula (5) stays below $1/f_0$.

## (f) Where the closure fails

**Question.** How good is the closure in a concentrated alloy?

**Solution.** The stated model can be simulated directly by random vacancy jumps. Here periodic boxes of 108 sites hold one vacancy each, and for this box size $f_0=0.7907$. Let a "visit" be one exchange attempt per site on average. Displacements are read over windows of 20 visits: squared displacements of single atoms give $D_i$, and products of the summed displacements of each species give $\Lambda_{ij}$. For equal rates the simulation returns $S=0.998\pm0.007$. Two unequal cases give:

| | case 1 | case 2 |
|---|---|---|
| $c_A$, $w_A/w_B$ | 0.505, 4.515 | 0.299, 10 |
| $D_A/D_B$, simulated | 3.31 | 5.10 |
| $\tilde D$, simulated / closure from rates | 0.995 | 0.990 |
| $f_A$: closure from rates | 0.679 | 0.508 |
| $f_A$: one visit | 0.676 | 0.515 |
| $f_A$: 20 visits | 0.646 | 0.445 |
| $S$, simulated | $1.120\pm0.006$ | $1.251\pm0.007$ |
| $S$ from (5), simulated $D_i$ | 1.076 | 1.108 |

Computed from the jump rates, the closure reproduces interdiffusion to about 2% in both cases. The quotients in the table carry a statistical error of about 0.6%, and with windows of 40 to 60 visits or boxes of 256 sites they lie between 0.98 and 1.02, with errors of 1 to 2%. It also gives the tracer factor $f_A$ seen during one visit to within 2%. This match belongs to short windows only, since $f_A$ falls steadily with the window: in case 2 it is 0.54 over half a visit and 0.49 over two visits. Over many visits the tracer atoms become slower than the closure says, while the collective flow changes less. Darken's sum with the $D_i$ from 20 visits is then too small, and (5) makes up part of the gap. Relative to formula (5), the simulated $S$ is 4% higher in case 1 and 13% higher in case 2. These figures are not converged to the digits of the table. In case 2, $f_A$ drops by a further 0.01 between 20 and 60 visits, and by about 0.01 in boxes of 256 sites. With longer windows in these boxes, or with 20-visit windows in boxes of 256 sites, the gap scatters between about 3% and 6% in case 1 and stays at 13 to 14% in case 2. The formula is still nearer to the simulation than Darken's $S=1$.

The slowing comes at least partly from a memory between visits. An A atom's displacement in the first visit is anticorrelated with its displacement in visits 3 to 8. In the limit of long windows this contributes $-0.016\pm0.002$ to $f_A$ in case 1 and $-0.033\pm0.002$ in case 2. In size this is about half of the fall between one and 20 visits; the anticorrelation with visit 2, not counted here, is of similar size. For equal rates the contribution is $-0.0005\pm0.0028$, consistent with zero. The simulation shows that this memory exists, but does not identify its mechanism.

## (g) A copper–nickel couple

**Question.** Two single crystals with Cu fractions 0.48 and 0.52 are joined and held at 1273 K for 100 h. Take $D_{Cu}=1\times10^{-10}$ cm²/s and $D_{Ni}=3\times10^{-11}$ cm²/s at the middle composition. Describe the mixing by a regular solution with critical temperature $T_c=600$ K. How much does the wind matter?

**Solution.** In a regular solution $\mu_A=kT\ln c_A+\Omega c_B^2$ plus a constant. Differentiating, $d\mu_A/dc_A=kT/c_A-2\Omega c_B$, so $\Phi=1-2c_Ac_B\Omega/kT$. At the critical point $\Phi=0$ for $c_A=\tfrac12$, which gives $\Omega=2kT_c$ and

$$\Phi=1-4c_Ac_B\frac{T_c}{T}=1-\frac{600}{1273}=0.529 .$$

At $c_{Cu}=0.5$ both sums in the denominator of (5) equal $6.5\times10^{-11}$ cm²/s. Hence

$$S=1+0.2797\times0.25\times\left(\frac{7.0}{6.5}\right)^2=1.081 .$$

Darken's equation gives $0.529\times6.5\times10^{-11}=3.44\times10^{-11}$ cm²/s. With the wind,

$$\tilde D=3.7\times10^{-11}\ \text{cm}^2/\text{s}=3.7\times10^{-15}\ \text{m}^2/\text{s}.$$

The diffusion length $2\sqrt{\tilde Dt}$ rises from 70 to 73 µm. Equation (6) gives $f_{Cu}=0.664$ and $f_{Ni}=0.899$, so the jump-rate ratio is $(10/3)(0.899/0.664)=4.5$. Case 1 in part (f) has this ratio at nearly the same composition. If its 4% shortfall carries over, $\tilde D$ is about $3.9\times10^{-11}$ cm²/s.

*The real alloy.* Copper and nickel form a continuous fcc solution at this temperature, and copper is the faster species. The inputs are rough values for this regime, not measurements. The effects left out have these approximate sizes:

- **Tracer data.** If $D_{Cu}$ is 20% higher, Darken's sum rises by 15% and $S$ becomes 1.10. Such an error outweighs the wind correction.
- **Thermodynamic factor.** The regular solution links $\Phi$ to $T_c$ only in the mean-field approximation. Nearest-neighbour pair energies chosen to give $T_c=600$ K on the actual fcc lattice lead to $\Phi\approx0.45$ at 1273 K, about 15% below the value used here. This difference, too, is larger than the wind correction.
- **Composition dependence.** If $D_i$ changes by two decades from pure Ni to pure Cu, it differs by about 10% between the middle and the copper-rich end of this couple. In a couple of pure Cu and pure Ni a single $\tilde D$ would be useless.
- **Interactions.** In the mean-field regular solution, the assumed $T_c$ corresponds to a pair energy of 8.6 meV; on the actual fcc lattice this energy would give a lower critical temperature. Taken alone, and with each pair treated separately, this energy gives a short-range clustering parameter of 0.04 and a spread of jump barriers of about $0.13\,kT$. Correlations between neighbouring pairs raise these values to roughly 0.05 and $0.14\,kT$. Both remain small even though $\Phi$ is far from 1. The estimate leaves out how the surroundings change the formation and migration energies of a vacancy. A change of $D_i$ by two decades, as assumed above, corresponds to about $4.6\,kT$ if expressed as an energy, so the real jump rates may vary with the surroundings much more than this. The random-jump picture is therefore an assumption here, not a result.
- **Dislocations.** With $10^7$ cm⁻² of them, a pipe radius of 0.5 nm and diffusion $10^5$ times faster inside, pipes add 0.8% to the transport if they all run along the flux, and about a third of that if their directions are random. Grain boundaries are absent here; a polycrystal would need its own estimate.
- **Vacancy equilibrium.** With the same dislocations as sources and sinks, the relative vacancy excess at the end of the anneal is about $2\times10^{-5}$, negligible beside the 4% relative change of Cu content from the middle to either end. The excess falls as $1/t$, so after 1 h it is still about $2\times10^{-3}$. In the first fraction of an hour, when the profile is no wider than the distance between dislocations, this estimate does not apply.

The wind correction of 8% is thus real within the model but modest. It matters when the tracer diffusivities and $\Phi$ are known to better than about 10%, and at that level the shortfall of formula (5), roughly 3 to 6% here, must be counted as well. The numerical output below lists the inputs and the mean-field estimates; the lattice values $\Phi\approx0.45$, 0.05 and $0.14\,kT$ and the figures for other windows and box sizes are not part of it.

## Table of computed values

```
-- pure fcc lattice and dilute B in A
f0, infinite lattice = 0.78146
K = (1-f0)/f0, infinite lattice = 0.2797
K, 864-site box = 0.27770
108-site Monte Carlo box: f0 = 0.7907, K = 0.2647
wB/wA = 0.1: fB = 0.97298, LAB/LBB = 0.27770
wB/wA = 20: fB = 0.15258, LAB/LBB = 0.27770
-- Monte Carlo, equal rates, cA = 0.5
S = 0.998 +- 0.007, fA = 0.7905
memory part of fA = -0.0005 +- 0.0028
-- Monte Carlo, example: cA = 0.505, wA/wB = 4.515
DA*/DB* = 3.306, memory part of fA = -0.0159 +- 0.0017
S simulated = 1.120 +- 0.006, with one-visit flow 1.130
S Manning from simulated tracers = 1.076
simulated/closure: interdiffusion 0.995, total flow 0.998, LAB 1.016
fA: one visit 0.676, 20 visits 0.646, closure 0.679
fB: one visit 0.904, 20 visits 0.883, closure 0.905
sum rule / exact: A 1.003, B 0.986
-- Monte Carlo, harsh: cA = 0.299, wA/wB = 10.000
DA*/DB* = 5.100, memory part of fA = -0.0332 +- 0.0016
S simulated = 1.251 +- 0.007, with one-visit flow 1.296
S Manning from simulated tracers = 1.108
simulated/closure: interdiffusion 0.990, total flow 1.003, LAB 1.069
fA: one visit 0.515, 20 visits 0.445, closure 0.508
fB: one visit 0.912, 20 visits 0.873, closure 0.912
sum rule / exact: A 1.023, B 1.007
-- example, rough Cu-Ni regime
temperature = 1273 K
mixing critical temperature = 600 K
Cu site fraction = 0.50
D* of Cu = 1.00e-10 cm2/s
D* of Ni = 3.00e-11 cm2/s
mean tracer diffusivity = 6.500e-11 cm2/s
Darken sum without Phi = 6.500e-11 cm2/s
inferred jump-rate ratio Cu/Ni = 4.515
thermodynamic factor Phi = 0.5287
wind factor S = 1.0811
upper bound of the formula, 1/f0 = 1.2797
D_inter without wind = 3.436e-11 cm2/s
D_inter with wind = 3.715e-11 cm2/s
anneal time = 100 h
length 2*sqrt(D*t) without wind = 70.3 um
length 2*sqrt(D*t) with wind = 73.1 um
-- neglected effects, rough sizes
simulated S above Manning's S = 4.1 %
unlike-pair energy = 8.62 meV
short-range clustering parameter = 0.039
barrier spread / kT = 0.130
half-step of composition = 0.02
change of D* at couple edge = 9.6 %
dislocation density = 1e+07 cm^-2
pipe share of diffusion = 0.79 %
relative vacancy excess = 2.1e-05
excess / relative Cu change = 5.2e-04
Darken sum if D* of Cu is 20% higher = 15.4 % up
S if D* of Cu is 20% higher = 1.1007
```
